\section{The invariance principle for wave operators}

Two self-adjoint operators $H$ and $H_0$ define a scattering problem through the unitary groups they generate. A real function $g$ produces a second pair, $g(H)$ and $g(H_0)$, with a different time evolution. We prove that the two pairs have the same wave operators, apart from an exchange of past and future on the parts of the spectrum where $g$ decreases. We then apply the result to a chain of atoms, whose equations of motion supply an operator with spectral values $\omega^2$, while its evolution in time is generated by the square root of that operator.

\subsection{Premises and statement}

Let $H_0$ be a self-adjoint operator on a separable Hilbert space, let $V$ be bounded and self-adjoint, and put $H=H_0+V$. Inner products are linear in the second argument. The evolution is written $e^{-itH}$, with $t$ carrying the inverse dimension of $H$; we call $t$ a time and the spectral variable $\lambda$ an energy whatever their dimensions. Let $P_0$ project onto the absolutely continuous subspace $\mathcal H_{\rm ac}$ of $H_0$. By the spectral theorem, a vector of $\mathcal H_{\rm ac}$ is a function $\psi(\lambda)$ with values in a fibre space that labels the states of energy $\lambda$, and
\begin{equation}
(H_0\psi)(\lambda)=\lambda\,\psi(\lambda),\qquad
\langle\phi,\psi\rangle=\int\langle\phi(\lambda),\psi(\lambda)\rangle\,d\lambda .
\label{eq:fibres}
\end{equation}
The wave operators and the scattering operator are
\begin{equation}
\Omega_\pm(H,H_0)=\mathop{\rm s\text{-}lim}_{t\to\pm\infty}e^{itH}e^{-itH_0}P_0,
\qquad S=\Omega_+^\dagger\Omega_- ,
\label{eq:def}
\end{equation}
where the strong limit means convergence in norm on each vector. In this convention $\Omega_-$ belongs to the distant past and $\Omega_+$ to the distant future. Symbols without arguments refer to the pair $H,H_0$; those of the pair $g(H),g(H_0)$ are written $\Omega_\pm^g$ and $S^g$.

A real function $g$ on the real line is called \emph{admissible} if finitely many points divide the line into open intervals $I_j$, on each of which $g$ has three continuous derivatives and $g'$ has no zero. At the dividing points $g$ takes arbitrary finite values. It may jump there or be unbounded nearby, and it need not be one-to-one on the whole line. Let $P_j$ project onto the vectors of $\mathcal H_{\rm ac}$ that vanish for $\lambda$ outside $I_j$. Let $P_>$ be the sum of the $P_j$ with $g'>0$ and $P_<$ the sum of those with $g'<0$. The dividing points have Lebesgue measure zero, so
\begin{equation}
P_>+P_<=P_0,\qquad P_>P_<=0 .
\label{eq:proj}
\end{equation}

We require one of the following two conditions on the interaction.

\emph{Trace-class condition (T).} There are orthonormal vectors $e_n$ and real numbers $v_n$ such that
\begin{equation}
V=\sum_n v_n\,|e_n\rangle\langle e_n|,\qquad \|V\|_1=\sum_n|v_n|<\infty .
\label{eq:T}
\end{equation}

\emph{Cook-type condition (C).} The range of each $P_j$ contains a dense set of vectors $\psi$, each of which vanishes outside a compact subset of $I_j$ and obeys, for all real $t$,
\begin{equation}
\|Ve^{-itH_0}\psi\|\le C\,(1+|t|)^{-3/2-\eta}.
\label{eq:C}
\end{equation}
The positive constants $C$ and $\eta$ may depend on $\psi$.

\textbf{Invariance principle.} If $g$ is admissible and (T) or (C) holds, the wave operators of both pairs exist, and
\begin{equation}
\Omega_\pm^g=\Omega_\pm P_>+\Omega_\mp P_< ,\qquad
S^g=S\,P_>+S^\dagger P_< .
\label{eq:theorem}
\end{equation}
No condition is placed on the difference $g(H)-g(H_0)$.

\subsection{The wave operators of the original pair}

For $\phi$ in the common domain of $H$ and $H_0$, the derivative of $e^{itH}e^{-itH_0}\phi$ is $ie^{itH}Ve^{-itH_0}\phi$. Integration gives
\begin{equation}
e^{itH}e^{-itH_0}\phi-\phi=i\int_0^t e^{it'H}Ve^{-it'H_0}\phi\,dt' ,
\label{eq:duhamel}
\end{equation}
and since $V$ is bounded this identity extends by continuity to every $\phi$. Under (C) the norm of the integrand is integrable over the whole time axis for the vectors in \eqref{eq:C}, so both limits $t\to\pm\infty$ exist on them. Their linear combinations are dense in $\mathcal H_{\rm ac}$, and the operators $e^{itH}e^{-itH_0}$ have norm one, so the limits exist on all of $\mathcal H_{\rm ac}$. Under (T) we use the Kato--Rosenblum theorem: if two self-adjoint operators differ by a trace-class operator, their wave operators exist and have the absolutely continuous subspace of $H$ as their common range. In either case
\begin{equation}
(\Omega_+-1)\phi=i\int_0^\infty e^{itH}Ve^{-itH_0}\phi\,dt,\qquad \phi\in\mathcal H_{\rm ac},
\label{eq:cook}
\end{equation}
where the integral is the limit of integrals over finite ranges.

A strong limit of unitary operators preserves norms, so $\Omega_\pm^\dagger\Omega_\pm=P_0$. Shifting $t$ by a constant $t'$ in \eqref{eq:def} leaves the limit unchanged, which gives $e^{it'H}\Omega_\pm=\Omega_\pm e^{it'H_0}$. The matrix elements of the two sides are Fourier transforms of spectral measures, and a measure is determined by its Fourier transform. Hence the intertwining relation
\begin{equation}
w(H)\,\Omega_\pm=\Omega_\pm\,w(H_0)
\label{eq:inter}
\end{equation}
holds for every bounded Borel function $w$. Combining it with its adjoint shows that $S$ commutes with every $w(H_0)$. Therefore $S$ acts within each fibre of \eqref{eq:fibres}, $(S\psi)(\lambda)=S(\lambda)\psi(\lambda)$, and the operator $S(\lambda)$, defined for almost every $\lambda$, is the scattering matrix at energy $\lambda$.

\subsection{Reduction to a statement about free motion}

The definition of $\Omega^g_\pm$ contains the projector onto the absolutely continuous subspace of $g(H_0)$. This projector is again $P_0$. Indeed, the spectral measure of $g(H_0)$ in any vector is the image under $g$ of the spectral measure of $H_0$ in that vector. On each $I_j$ both $g$ and its inverse are continuously differentiable, so both map sets of measure zero to sets of measure zero. An absolutely continuous measure on $I_j$ thus has an absolutely continuous image, and a singular measure has a singular image. The dividing points contribute point masses, which remain point masses. The splitting of the Hilbert space into absolutely continuous and singular parts is therefore the same for $H_0$ and $g(H_0)$.

Denote the time of the second pair by $s$, and define
\begin{equation}
W_g(s)=e^{isg(H)}e^{-isg(H_0)},\qquad \psi_s=e^{-isg(H_0)}\psi .
\label{eq:W}
\end{equation}
Equation \eqref{eq:inter} with $w=e^{isg}$ gives $\Omega_+\psi=e^{isg(H)}\Omega_+\psi_s$, while $W_g(s)\psi=e^{isg(H)}\psi_s$. We subtract these and drop the unitary factor from the norm:
\begin{equation}
\|\Omega_+\psi-W_g(s)\psi\|=\|(\Omega_+-1)\psi_s\| .
\label{eq:reduce}
\end{equation}
The operator $g(H)$ has disappeared from the right side. What remains is to show that the free motion generated by $g(H_0)$ carries $\psi$ into states on which $\Omega_+$ approaches the identity.

We first treat one interval $I=I_j$ on which $g'>0$, and the limit $s\to+\infty$. The claim is
\begin{equation}
\lim_{s\to+\infty}\|(\Omega_+-1)\psi_s\|=0\qquad\text{for }\psi=P_j\psi .
\label{eq:claim}
\end{equation}
Replacing $\psi$ by $\tilde\psi$ changes the norm in \eqref{eq:claim} by at most $2\|\psi-\tilde\psi\|$, uniformly in $s$. It is therefore enough to prove the claim on a dense subset of the range of $P_j$.

\subsection{The stationary-phase estimate}

Inserting $\psi_s$ into \eqref{eq:cook} produces the free evolution $e^{-itH_0-isg(H_0)}$, in which the two times occur together. Its matrix elements have the form
\begin{equation}
F_h(t,s)=\int_I h(\lambda)\,e^{-i\Phi(\lambda)}\,d\lambda,\qquad
\Phi(\lambda)=t\lambda+s\,g(\lambda).
\label{eq:F}
\end{equation}
For square-integrable $h$ this is the Fourier transform, in the variable $t$, of $he^{-isg}$. The factor $e^{-isg}$ has modulus one, so Plancherel's theorem gives
\begin{equation}
\int_{-\infty}^{\infty}|F_h(t,s)|^2\,dt=2\pi\|h\|_2^2
\label{eq:planch}
\end{equation}
for every $s$, where $\|h\|_2$ is the norm in $L^2(I)$. Changing $s$ redistributes this fixed weight along the $t$ axis. The phase is stationary where $t=-s\,g'(\lambda)$, and for $g'>0$ these times recede to $-\infty$ as $s\to+\infty$. We now bound $F_h$ away from them.

Let $h$ be smooth with compact support in $I$, and let $a>0$ be the minimum of $g'$ on that support. For $s>0$ and $t\ge-as/2$ we have on the support
\begin{equation}
\Phi'=t+s\,g'\ge t+as\ge\tfrac12as .
\label{eq:slope}
\end{equation}
We may thus write $e^{-i\Phi}=(i/\Phi')\,d e^{-i\Phi}/d\lambda$ and integrate by parts. There are no boundary terms, and each integration replaces the amplitude $h$ by $-i(h/\Phi')'$. Two of them give
\begin{equation}
F_h=-\int_I\frac{e^{-i\Phi}}{\Phi'^2}
\left[h''-3h'\frac{\Phi''}{\Phi'}-h\frac{\Phi'''}{\Phi'}
+3h\left(\frac{\Phi''}{\Phi'}\right)^2\right]d\lambda .
\label{eq:parts}
\end{equation}
Here $\Phi''=sg''$ and $\Phi'''=sg'''$, while \eqref{eq:slope} gives $s/\Phi'\le2/a$. The square bracket is consequently bounded by a constant independent of $s$ and $t$, and
\begin{equation}
|F_h(t,s)|\le\frac{C_h}{(t+as)^2}\qquad\left(s>0,\ t\ge-\tfrac12as\right).
\label{eq:decay}
\end{equation}

In particular, the integral of $|F_h|^2$ over $t>0$ is at most $C_h^2/(3a^3s^3)$ and tends to zero. This conclusion extends to any $h$ in $L^2(I)$. Choose a smooth $\tilde h$ of compact support in $I$ and apply the triangle inequality and \eqref{eq:planch} to $F_h=F_{\tilde h}+F_{h-\tilde h}$:
\begin{equation}
\left(\int_0^\infty|F_h|^2dt\right)^{1/2}\le
\left(\int_0^\infty|F_{\tilde h}|^2dt\right)^{1/2}+\sqrt{2\pi}\,\|h-\tilde h\|_2 .
\end{equation}
The last term can be made as small as desired by the choice of $\tilde h$, and the first term on the right then vanishes as $s$ grows. Hence
\begin{equation}
\lim_{s\to+\infty}\int_0^\infty|F_h(t,s)|^2\,dt=0\qquad\text{for every }h\in L^2(I).
\label{eq:lemma}
\end{equation}

\subsection{Proof under the trace-class condition}

Take $\psi$ in the range of $P_j$ with $\|\psi(\lambda)\|\le b$ for some constant $b$. Such vectors are dense, because any vector is the limit of those obtained by setting it to zero wherever its fibre norm exceeds $b$, with $b\to\infty$. For an arbitrary vector $\xi$, the representation \eqref{eq:fibres} gives
\begin{equation}
\langle\xi,e^{-itH_0}\psi_s\rangle=F_h(t,s),\qquad
h(\lambda)=\langle(P_0\xi)(\lambda),\psi(\lambda)\rangle .
\label{eq:element}
\end{equation}
The Cauchy--Schwarz inequality in each fibre yields $\|h\|_2\le b\|\xi\|$, so by \eqref{eq:planch}
\begin{equation}
\int_{-\infty}^\infty|\langle\xi,e^{-itH_0}\psi_s\rangle|^2\,dt\le2\pi b^2\|\xi\|^2
\label{eq:kato}
\end{equation}
for all $s$.

Since $\|\Omega_+\psi_s\|=\|\psi_s\|$, expansion of the squared norm gives
\begin{equation}
\|(\Omega_+-1)\psi_s\|^2=2\,{\rm Re}\,\langle\Omega_+\psi_s,(\Omega_+-1)\psi_s\rangle .
\end{equation}
We insert \eqref{eq:cook} in the second argument, move $e^{itH}$ to the first argument, and use $e^{-itH}\Omega_+=\Omega_+e^{-itH_0}$. With the expansion \eqref{eq:T} of $V$ the result is
\begin{equation}
\|(\Omega_+-1)\psi_s\|^2=2\,{\rm Re}\;i\sum_nv_n\int_0^\infty
\langle\Omega_+^\dagger e_n,e^{-itH_0}\psi_s\rangle^*\,
\langle e_n,e^{-itH_0}\psi_s\rangle\,dt .
\label{eq:sum}
\end{equation}
By \eqref{eq:kato} and $\|\Omega_+^\dagger e_n\|\le1$, the modulus of each integrand has an integral of at most $2\pi b^2$. The series thus converges absolutely, which justifies the exchange of sum and integral.

Now apply the Cauchy--Schwarz inequality to the sum and the integral together, with weights $|v_n|$. The factor containing $\Omega_+^\dagger e_n$ is bounded by \eqref{eq:kato}. The other is of the form \eqref{eq:element}, with a function $h_n$ that belongs to $\xi=e_n$ and does not depend on $s$. We obtain
\begin{equation}
\|(\Omega_+-1)\psi_s\|^2\le2\left(2\pi b^2\|V\|_1\right)^{1/2}
\left(\sum_n|v_n|\int_0^\infty|F_{h_n}(t,s)|^2dt\right)^{1/2}.
\label{eq:Tbound}
\end{equation}
Each term of the last sum tends to zero by \eqref{eq:lemma}. Each is also bounded, for all $s$, by $2\pi b^2|v_n|$, and these bounds have a finite sum. By dominated convergence the whole sum tends to zero, which proves \eqref{eq:claim} under (T).

\subsection{Proof under the Cook-type condition}

Let $\psi$ be one of the vectors in \eqref{eq:C}, and define
\begin{equation}
\rho(t)=\|(\Omega_+-1)e^{-itH_0}\psi\| .
\end{equation}
For all $t$ we have $\rho(t)\le2\|\psi\|$. For $t\ge0$, equation \eqref{eq:cook} with $\phi=e^{-itH_0}\psi$ gives the further bound
\begin{equation}
\rho(t)\le\int_t^\infty\|Ve^{-it'H_0}\psi\|\,dt'
\le\frac{C}{\tfrac12+\eta}\,(1+t)^{-1/2-\eta},
\label{eq:rho}
\end{equation}
so that $\rho$ is square-integrable on the positive half-line.

Choose a smooth function $\chi$ of compact support in $I$ that equals one wherever $\psi(\lambda)\ne0$. The function $\chi e^{-isg}$ has compact support and three continuous derivatives, so its Fourier transform $F_\chi(t,s)$ is integrable in $t$. Fourier inversion, followed by the substitution of $H_0$ for $\lambda$, gives
\begin{equation}
\psi_s=\chi(H_0)e^{-isg(H_0)}\psi=\frac1{2\pi}\int_{-\infty}^\infty F_\chi(t,s)\,e^{itH_0}\psi\,dt .
\end{equation}
The motion generated by $g(H_0)$ is thereby a superposition of states of the original free motion, taken at the times $-t$. Applying $\Omega_+-1$ and taking norms, we find
\begin{equation}
\|(\Omega_+-1)\psi_s\|\le\frac1{2\pi}\int_{-\infty}^\infty|F_\chi(t,s)|\,\rho(-t)\,dt .
\end{equation}

Split this integral at $t=-as/2$, where $a$ is the minimum of $g'$ on the support of $\chi$. On $t\ge-as/2$ use $\rho\le2\|\psi\|$ and the bound \eqref{eq:decay}, whose integral over this range is $2C_\chi/(as)$. On $t<-as/2$, which contains the stationary points, use the Cauchy--Schwarz inequality and \eqref{eq:planch}. The two contributions are
\begin{equation}
\|(\Omega_+-1)\psi_s\|\le\frac{2C_\chi\|\psi\|}{\pi as}
+\frac{\|\chi\|_2}{\sqrt{2\pi}}\left(\int_{as/2}^\infty\rho(t)^2\,dt\right)^{1/2}.
\label{eq:Cbound}
\end{equation}
The first term falls as $1/s$. The second contains the tail of an integral that converges by \eqref{eq:rho}. Both vanish as $s\to+\infty$, which proves \eqref{eq:claim} under (C).

\subsection{The remaining signs and the scattering matrix}

By \eqref{eq:reduce} and \eqref{eq:claim}, the limit defining $\Omega_+^g$ exists on the range of $P_j$ and equals $\Omega_+P_j$ whenever $g'>0$ on $I_j$. The other cases follow from the identity
\begin{equation}
\Omega_\pm(-H,-H_0)=\Omega_\mp(H,H_0),
\label{eq:flip}
\end{equation}
which is the substitution $t\to-t$ in \eqref{eq:def} and holds for any pair. Fix an interval $I_j$ and a sign $\tau=\pm1$, and let $\sigma$ be $\tau$ times the sign of $g'$ on $I_j$. The pair $\sigma H,\sigma H_0$ satisfies (T) or (C) along with $H,H_0$, because \eqref{eq:T} allows either sign of $v_n$ and \eqref{eq:C} covers both signs of $t$. The function $\tilde g(\lambda)=\tau g(\sigma\lambda)$ is admissible, and its derivative $\sigma\tau g'(\sigma\lambda)$ is positive on $\sigma I_j$. Since $\tilde g(\sigma H)=\tau g(H)$, and likewise for $H_0$, the case already proved gives
\begin{equation}
\Omega_+\bigl(\tau g(H),\tau g(H_0)\bigr)P_j=\Omega_+(\sigma H,\sigma H_0)P_j .
\end{equation}
By \eqref{eq:flip} this reads $\Omega^g_\tau P_j=\Omega_\sigma P_j$. The label is kept where $g'>0$ and reversed where $g'<0$. Summation over $j$ with \eqref{eq:proj} yields the first relation in \eqref{eq:theorem}.

For the scattering operator we multiply out
\begin{equation}
S^g=\bigl(P_>\Omega_+^\dagger+P_<\Omega_-^\dagger\bigr)\bigl(\Omega_-P_>+\Omega_+P_<\bigr).
\end{equation}
The two mixed terms contain $\Omega_\pm^\dagger\Omega_\pm=P_0$ between $P_>$ and $P_<$, and vanish by \eqref{eq:proj}. The others are $P_>SP_>$ and $P_<S^\dagger P_<$. Both projectors commute with $S$, so the second relation in \eqref{eq:theorem} follows and the proof is complete.

To express the result at fixed energy, put $\mu=g(\lambda)$ on $I_j$. Because $|d\mu|=|g'(\lambda)|\,d\lambda$, the map
\begin{equation}
\psi^g(\mu)=|g'(\lambda)|^{-1/2}\,\psi(\lambda)
\end{equation}
preserves norms and turns $g(H_0)$ into multiplication by $\mu$. The Jacobian factor is a number in each fibre and commutes with $S(\lambda)$. With the fibres identified in this way, for almost every $\lambda$ in $I_j$,
\begin{equation}
S^g\bigl(g(\lambda)\bigr)=
\begin{cases}S(\lambda),& g'(\lambda)>0,\\ S(\lambda)^\dagger,& g'(\lambda)<0 .\end{cases}
\label{eq:shell}
\end{equation}
If several intervals contain a solution of $g(\lambda)=\mu$, the fibre of $g(H_0)$ at $\mu$ is the direct sum of the corresponding fibres. Then $S^g(\mu)$ is block diagonal, with one block \eqref{eq:shell} for each solution: energies that $g$ makes degenerate do not scatter into one another.

\subsection{A mass defect in a germanium chain model}

Consider an infinite chain with displacements $u_n$ and equal nearest-neighbour springs $\kappa$. All masses $M_n$ equal $M$, except for $M_0=(1+\epsilon)M$ with $\epsilon>0$. The equations of motion are
\begin{equation}
M_n\ddot u_n=-\kappa\,(2u_n-u_{n+1}-u_{n-1}).
\label{eq:chain}
\end{equation}
In terms of the square-summable sequence $x_n=(M_n/M)^{1/2}u_n$ they become $\ddot x=-Hx$, with
\begin{equation}
H=BH_0B,\qquad (H_0x)_n=\frac{\kappa}{M}(2x_n-x_{n+1}-x_{n-1}),
\end{equation}
where $B$ is diagonal with entries $(M/M_n)^{1/2}$. Plane waves $e^{ikn}$ diagonalise $H_0$, with
\begin{equation}
\lambda(k)=\omega^2=\omega_{\rm m}^2\sin^2\frac k2,\qquad \omega_{\rm m}^2=\frac{4\kappa}{M},
\end{equation}
so its spectrum is absolutely continuous and $P_0=1$. Since $B-1$ has rank one, $V=(B-1)H_0B+H_0(B-1)$ has rank at most two, and (T) holds.

The physical evolution is not $e^{-itH}$. The combination $z=H^{1/2}x+i\dot x$ obeys $i\dot z=H^{1/2}z$, and the vibrational energy is $M\|z\|^2/2$. Phonon scattering is therefore the problem of the pair $H^{1/2},H_0^{1/2}$. Already the free operator of this pair couples sites at every distance:
\begin{equation}
\bigl(H_0^{1/2}\bigr)_{n0}=\frac{\omega_{\rm m}}{\pi}\int_0^\pi\sin\frac k2\,\cos kn\,dk
=-\frac{2\omega_{\rm m}}{\pi(4n^2-1)} .
\end{equation}
But $g(\lambda)={\rm sgn}(\lambda)\,|\lambda|^{1/2}$ is admissible and increasing, with the dividing point $\lambda=0$. By \eqref{eq:theorem} the phonon wave operators exist and equal those of the tridiagonal pair $H,H_0$, which we now determine.

Odd sequences vanish at the defect, so on them $H=H_0$ and $S=1$. For even sequences, with $0<k<\pi$, the free and perturbed standing waves are
\begin{equation}
f^0_n(k)=\frac{\cos kn}{\sqrt\pi},\qquad
f_n(k)=\left(\frac{M_n}{\pi M}\right)^{1/2}\cos\bigl(k|n|+\delta(k)\bigr).
\end{equation}
The second solves $Hf=\lambda(k)f$ at every $n\ne0$. At $n=0$, equation \eqref{eq:chain} requires $(1+\epsilon)M\omega^2\cos\delta=2\kappa[\cos\delta-\cos(k+\delta)]$. With $M\omega^2=2\kappa(1-\cos k)$ this reduces to $\epsilon(1-\cos k)\cos\delta=\sin k\sin\delta$, or
\begin{equation}
\tan\delta=\epsilon\tan\frac k2=\frac{\epsilon\,\omega}{(\omega_{\rm m}^2-\omega^2)^{1/2}},
\qquad 0<\delta<\frac\pi2 .
\label{eq:delta}
\end{equation}

To identify the wave operators, use
\begin{equation}
e^{\pm i\delta}\cos(k|n|+\delta)-\cos kn=\pm i\,e^{\pm i\delta}\sin\delta\;e^{\pm ik|n|}.
\end{equation}
Superpose the right side with the factor $e^{-it\lambda(k)}$ and a smooth amplitude of compact support in $0<k<\pi$. Since $\lambda'(k)>0$, the phase $\pm k|n|-t\lambda(k)$ has no stationary point for $\mp t>0$. Two integrations by parts, as in \eqref{eq:parts}, bound the packet by a constant times $(|n|+|t|)^{-2}$, so its norm vanishes as $t\to\mp\infty$. The mass factor in $f_0$ adds a single term, which vanishes by the Riemann--Lebesgue lemma. Thus $\Omega_\mp$ maps packets of $f^0(k)$ to the same packets of $e^{\pm i\delta}f(k)$, and $S=e^{2i\delta}$ on even sequences.

By \eqref{eq:shell}, the phonon scattering matrix at frequency $\omega$ has the same eigenvalues, $e^{2i\delta}$ and $1$. It turns $e^{ikn}=\cos kn+i\sin kn$ into a transmitted wave of amplitude $(e^{2i\delta}+1)/2$ and a reflected wave of amplitude $(e^{2i\delta}-1)/2$. The transmitted fraction of the energy is
\begin{equation}
\mathcal T(\omega)=\cos^2\delta=\frac{\omega_{\rm m}^2-\omega^2}{\omega_{\rm m}^2-(1-\epsilon^2)\,\omega^2}.
\end{equation}

For numbers, take the germanium mass $M=72.63$ amu and a tin atom, $M_0=118.71$ amu, as the defect, so that $\epsilon=0.634$. We assume that the defect leaves the springs unchanged and that the top of the band lies at the transverse optical wavenumber of germanium, 300.9 cm$^{-1}$ (compiled value at 300 K, Ioffe Institute). The results are those of this model. It has $\omega_{\rm m}/2\pi=9.02$ THz and $\kappa=96.9$ N/m. At $k=\pi/2$ the frequency is 6.38 THz, the phase shift is $\delta=0.565$ rad, and $\mathcal T=0.713$.

The approach to the limit \eqref{eq:theorem} can be followed at finite times. Take the normalised even packet $\int_0^\pi\psi(k)f^0(k)\,dk$ with real amplitude $\psi(k)\propto\sin^{12}k$, centred at $k=\pi/2$, and form
\begin{equation}
A_g(s)=\langle W_g(s)\psi,W_g(-s)\psi\rangle ,
\end{equation}
which tends to $\langle\psi,S^g\psi\rangle$ as $s\to+\infty$. To evaluate it we expand in the $f(k)$, which span the even part of the absolutely continuous subspace of $H$ by the Kato--Rosenblum theorem. There is no further spectrum. First, $\|B\|\le1$ confines the spectrum to $[0,\omega_{\rm m}^2]$. Inside this band all solutions of the three-term eigenvalue recurrence are bounded, which by the Gilbert--Pearson theorem excludes singular spectrum there. At the band edges the solutions on either side of the defect are linear in $n$, up to a factor $(-1)^n$, and are not square-summable. With $\theta(k)=s\,g(\lambda(k))$, and because $f$, $f^0$ and $\psi$ are real,
\begin{equation}
A_g(s)=\int_0^\pi c(q)^2e^{-2i\theta(q)}dq,\qquad
c(q)=\sum_nf_n(q)\int_0^\pi f^0_n(k)\,\psi(k)\,e^{i\theta(k)}dk .
\label{eq:A}
\end{equation}

We compare two increasing functions and one decreasing function, given on the band by $g_1=\lambda/\omega_{\rm m}^2$, $g_2=\lambda^{1/2}/\omega_{\rm m}$ and $g_3=\exp(-\lambda/\omega_{\rm m}^2)$. To put their times on a common scale, let $\ell=s\,|dg/dk|$ at $k=\pi/2$ be the number of sites covered in the time $s$ at the group velocity of that wavenumber. Then $s=2\ell$, $2\sqrt2\,\ell$ and $2\sqrt e\,\ell$, respectively. Evaluation of \eqref{eq:A} by the midpoint rule with 48 nodes and $|n|<48$ gives the following values.

\begin{center}
\begin{tabular}{c|cc|cc|cc}
 & \multicolumn{2}{c|}{$g_1$} & \multicolumn{2}{c|}{$g_2$} & \multicolumn{2}{c}{$g_3$}\\
$\ell$ & Re $A_g$ & Im $A_g$ & Re $A_g$ & Im $A_g$ & Re $A_g$ & Im $A_g$\\ \hline
2 & $0.725$ & $0.462$ & $0.737$ & $0.466$ & $0.740$ & $-0.459$\\
5 & $0.451$ & $0.844$ & $0.460$ & $0.839$ & $0.461$ & $-0.839$\\
20 & $0.412$ & $0.893$ & $0.412$ & $0.893$ & $0.412$ & $-0.893$
\end{tabular}
\end{center}

For $g_2$ the last row corresponds to the physical time $s/\omega_{\rm m}=0.998$ ps. The phase shift \eqref{eq:delta} gives directly
\begin{equation}
\langle\psi,S\psi\rangle=\int_0^\pi\psi(k)^2e^{2i\delta(k)}dk=0.412+0.893\,i .
\end{equation}
In the last row, to within one part in a thousand, the evolutions generated by $\omega^2$ and by $\omega$ both reproduce this number, and the decreasing function $g_3$ gives its complex conjugate $\langle\psi,S^\dagger\psi\rangle$, as \eqref{eq:theorem} requires.